# Meyer Capacitances Conserve Gate Charge but Not Source and Drain Charge: a numerical check

```python
"""
Result under test: Meyer's gate-source and gate-drain capacitors conserve the
gate charge of a MOS transistor but not its source and drain charges.  On the
square cycle low <= a, b <= high the source terminal keeps
    -C0 (high - low)^2 / (3 (low + high)),   the drain the opposite.
Symbols: a = V_GS - V_T, b = V_GD - V_T (V); C0 = W L C_ox; u = local overdrive
(V); x = position / channel length, source at 0.  Charges divided by C0 are in V.
Charge is positive when it flows into a terminal.  The channel has electrons.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_banded


def gate_charge(a, b):
    return 2 / 3 * (a * a + a * b + b * b) / (a + b)


def meyer_cgs(a, b):
    a, b = np.maximum(a, 0), np.maximum(b, 0)   # clamp: saturated channel end
    return 2 / 3 * (1 - b**2 / (a + b)**2)


def meyer_cgd(a, b):
    return meyer_cgs(b, a)


def source_charge(a, b):
    return -(6*a**3 + 12*a*a*b + 8*a*b*b + 4*b**3) / (15 * (a + b)**2)


def profile(x, a, b):
    return np.sqrt(a * a - (a * a - b * b) * x)


def channel_moment(weight, a, b):
    return quad(lambda x: weight(x) * profile(x, a, b), 0, 1, epsabs=1e-12)[0]


def meyer_cycle(corners, steps, position):
    """Sum C dV round a polygon; position 0.5 = midpoint, 1 = end of each step.
    Returns gate, source and drain charge divided by C0."""
    gate = source = drain = 0.0
    for start, end in zip(corners, corners[1:] + corners[:1]):
        da, db = (end[0] - start[0]) / steps, (end[1] - start[1]) / steps
        k = np.arange(steps) + position
        a, b = start[0] + k * da, start[1] + k * db
        through_source = np.sum(meyer_cgs(a, b)) * da
        through_drain = np.sum(meyer_cgd(a, b)) * db
        gate += through_source + through_drain
        source -= through_source
        drain -= through_drain
    return gate, source, drain


def channel_cycle(leg_time, critical_voltage, low, high, steps=200, cells=40):
    """Solve du/dt = d/dx(m u du/dx), m = 1/sqrt(1 + (u_x/critical_voltage)^2),
    by implicit steps, time in L^2/(mobility * 1 V).  Returns, for each leg of
    the second cycle, carriers supplied by the source and the transport part
    that constant mobility would give."""
    h, dt = 1 / cells, leg_time / steps
    ramp = low + (high - low) * np.arange(1, steps + 1) / steps
    fall = low + high - ramp
    flat_low, flat_high = np.full(steps, low), np.full(steps, high)
    a_wave = np.concatenate([ramp, flat_high, fall, flat_low])
    b_wave = np.concatenate([flat_low, ramp, flat_high, fall])
    u = np.full(cells + 1, float(low))
    supplied, transport = np.zeros(4), np.zeros(4)

    def flux(v):
        g = (v[:-1]**2 - v[1:]**2) / (2 * h)
        e = (v[:-1] - v[1:]) / (h * critical_voltage)
        root = np.sqrt(1 + e * e)
        bend = g * e / root**3 / (h * critical_voltage)
        return g / root, v[:-1] / h / root - bend, -v[1:] / h / root + bend

    for cycle in range(2):
        for n in range(4 * steps):
            old = u.copy()
            u[0], u[-1] = a_wave[n], b_wave[n]
            for _ in range(30):
                f, left, right = flux(u)
                r = dt / h
                residual = u[1:-1] - old[1:-1] - r * (f[:-1] - f[1:])
                band = np.zeros((3, cells - 1))
                band[0, 1:] = r * right[1:-1]
                band[1] = 1 - r * (right[:-1] - left[1:])
                band[2, :-1] = -r * left[1:-1]
                change = solve_banded((1, 1), band, -residual)
                u[1:-1] += change
                if np.max(np.abs(change)) < 1e-10:
                    break
            else:
                raise RuntimeError("channel solver did not converge")
            if cycle == 1:
                leg = n // steps
                supplied[leg] += dt * flux(u)[0][0] + h / 2 * (u[0] - old[0])
                transport[leg] += dt * (u[0]**2 - u[-1]**2) / 2
    return supplied, transport


# ---- inputs: rough typical values for a silicon analogue switch ----
width, length, oxide = 10e-6, 5e-6, 20e-9        # m
mobility, v_sat = 0.05, 1e5                      # m^2/Vs, m/s
v_gate, v_threshold, v_low, v_high = 4.0, 1.0, 0.0, 2.0
leg_seconds, temperature = 20e-9, 300.0
doping, n_intrinsic = 1e22, 1e16                 # m^-3; light doping: uniform doping giving 1 V with an n+ gate is about 1.4e23, with a larger body effect
q = const.e
low, high = v_gate - v_threshold - v_high, v_gate - v_threshold - v_low
c_ox = 3.9 * const.epsilon_0 / oxide
c0 = c_ox * width * length
fc = c0 * 1e15                                   # volts -> fC

# ---- gate charge and capacitances from the channel profile ----
for a, b in [(3.0, 1.0), (1.2, 2.7), (2.0, 0.4)]:
    assert abs(channel_moment(lambda x: 1, a, b) - gate_charge(a, b)) < 1e-8
    assert abs(-channel_moment(lambda x: 1 - x, a, b)
               - source_charge(a, b)) < 1e-8
    d = 1e-3
    slope = (channel_moment(lambda x: 1, a + d, b)
             - channel_moment(lambda x: 1, a - d, b)) / (2 * d)
    assert abs(slope - meyer_cgs(a, b)) < 1e-5
    cross = (meyer_cgs(a, b + d) - meyer_cgs(a, b - d)) / (2 * d)
    assert abs(cross + 4 / 3 * a * b / (a + b)**3) < 1e-5

# ---- the square cycle: line integral, area integral, closed form ----
square = [(low, low), (high, low), (high, high), (low, high)]
gate_res, source_res, drain_res = meyer_cycle(square, 4000, 0.5)
closed = -(high - low)**2 / (3 * (low + high))
area = dblquad(lambda b, a: -4 / 3 * a * b / (a + b)**3,
               low, high, low, high)[0]
assert abs(gate_res) < 1e-6
assert abs(source_res - closed) < 1e-6 and abs(drain_res + closed) < 1e-6
assert abs(area - closed) < 1e-8

# ---- gate and drain pulsed, source grounded, reaching saturation ----
pulse = [(low, low), (high, high), (high, 0.0), (low, low - high)]
pulse_gate, pulse_source, _ = meyer_cycle(pulse, 4000, 0.5)
assert abs(pulse_gate) < 1e-5
assert abs(pulse_source - (high - low) / 6) < 1e-5

# ---- step-size error against structural error ----
coarse, fine = meyer_cycle(square, 100, 1.0), meyer_cycle(square, 200, 1.0)
assert abs(coarse[0] / fine[0] - 2) < 0.05
assert abs(fine[1] - closed) < 0.6 * abs(coarse[1] - closed)

# ---- a reciprocal model that does conserve charge ----
vg, vs, vd = sp.symbols("vg vs vd", real=True)
A, B, S0 = sp.symbols("A B S0", positive=True)
energy = (A + B)**2 / 8 + (A - B)**2 / 12 * sp.log((A + B) / S0)
terminal_energy = energy.subs({A: vg - vs, B: vg - vd}, simultaneous=True)
q_gate, q_source, q_drain = [sp.diff(terminal_energy, v) for v in (vg, vs, vd)]
back = {vg: A, vs: 0, vd: A - B}
meyer_symbolic = sp.Rational(2, 3) * (1 - B**2 / (A + B)**2)
swapped = meyer_symbolic.subs({A: B, B: A}, simultaneous=True)
q_gate_target = sp.Rational(2, 3) * (A*A + A*B + B*B) / (A + B)
assert sp.simplify(q_gate.subs(back) - q_gate_target) == 0
assert sp.simplify(sp.diff(q_source, vg).subs(back) + meyer_symbolic) == 0
assert sp.simplify(sp.diff(q_drain, vg).subs(back) + swapped) == 0
c_sd = float((-sp.diff(q_source, vd)).subs(back).subs(
    {A: high, B: low, S0: low + high}))
assert abs(c_sd) > 0.01

# ---- non-reciprocity of the physical channel charges at a=high, b=low ----
d = 1e-4
c_sg = -(source_charge(high + d, low + d)
         - source_charge(high - d, low - d)) / (2 * d)
c_gs = meyer_cgs(high, low)
assert abs(c_sg - c_gs) > 0.01

# ---- time-dependent channel ----
tau = length**2 / mobility                       # s, for 1 V
leg = leg_seconds / tau
supplied, transport = channel_cycle(leg, 1e9, low, high)
net_channel = -supplied.sum()
leg_channel = -(supplied[0] - transport[0])
leg_partition = source_charge(high, low) - source_charge(low, low)
leg_meyer = -(gate_charge(high, low) - gate_charge(low, low))
assert abs(net_channel) < 1e-6
assert abs(leg_channel - leg_partition) < 0.01   # finite ramp speed
assert abs(leg_channel - leg_meyer) > 0.1

critical = v_sat / mobility * length
net_sat = -channel_cycle(leg, critical, low, high)[0].sum()
net_sat_fast = -channel_cycle(leg / 2, critical, low, high)[0].sum()
assert abs(net_sat - net_sat_fast) < 0.05 * abs(net_sat) + 1e-5
assert abs(net_sat) < 0.2 * abs(closed)

# ---- sizes of neglected effects ----
v_thermal = const.k * temperature / q
surface = 2 * v_thermal * np.log(doping / n_intrinsic)
gamma = np.sqrt(2 * q * 11.7 * const.epsilon_0 * doping) / c_ox
drive = high + gamma * np.sqrt(surface)          # oxide voltage at V = 0


def inversion(v):
    return drive - v - gamma * np.sqrt(surface + v) 


def gate_charge_body(v1, v2):
    if v1 == v2:
        return drive - v1
    top = quad(lambda v: (drive - v) * inversion(v), v1, v2)[0]
    return top / quad(inversion, v1, v2)[0]


assert inversion(v_high) > 0
body_res = (gate_charge_body(v_low, v_low) + gate_charge_body(v_high, v_high)
            - 2 * gate_charge_body(v_low, v_high))


def gate_charge_diffusion(a, b):
    """Mean overdrive when u^2/2 + v_thermal*u is linear in x."""
    top = quad(lambda u: u * (u + v_thermal), b, a)[0]
    return top / quad(lambda u: u + v_thermal, b, a)[0]


diffusion_res = low + high - 2 * gate_charge_diffusion(high, low)
layer = 1e-9                                     # m, for scale; real centroid 3-5 nm, loss 3-8 %
layer_loss = layer * 3.9 / 11.7 / oxide
field = drive / oxide
barrier, m_ox = 3.1 * q, 0.42 * const.m_e        # rough Si/SiO2 values
exponent = (8 * np.pi * np.sqrt(2 * m_ox) * barrier**1.5
            / (3 * const.h * q * field))
prefactor = q**3 * field**2 / (8 * np.pi * const.h * barrier) * const.m_e / m_ox
period = 4 * leg_seconds
log_tunnel = (np.log10(prefactor * width * length * period / q)
              - exponent / np.log(10))
lateral = (high**2 - low**2) / (2 * low) / length
peak_current = mobility * c_ox * width / length * (high**2 - low**2) / 2
shuttle = (transport[0] + transport[1]) * c0
assert abs(transport.sum()) < 1e-8

# ---- printed numbers ----
print(f"width, length: {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"oxide thickness: {oxide*1e9:.0f} nm")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; temperature: {temperature:.0f} K")
print(f"gate voltage, threshold: {v_gate:.1f}, {v_threshold:.1f} V")
print(f"source/drain levels: {v_low:.1f}, {v_high:.1f} V")
print(f"overdrive low, high: {low:.1f}, {high:.1f} V")
print(f"leg time, period: {leg_seconds*1e9:.0f}, {period*1e9:.0f} ns")
print(f"transit scale L^2/(mobility*1 V): {tau*1e9:.2f} ns")
print(f"oxide capacitance C0: {fc:.2f} fF")
print(f"gate charge at (low,low): {gate_charge(low,low)*fc:.2f} fC")
print(f"gate charge at (high,low): {gate_charge(high,low)*fc:.2f} fC")
print(f"gate charge at (high,high): {gate_charge(high,high)*fc:.2f} fC")
for i, name in enumerate(["source falls", "drain falls",
                          "source rises", "drain rises"]):
    p, r = square[i], square[(i + 1) % 4]
    moved = -(gate_charge(*r) - gate_charge(*p)) * fc
    print(f"Meyer charge into moving terminal, {name}: {moved:.2f} fC")
print(f"Meyer source residual, line integral: {source_res*fc:.3f} fC")
print(f"Meyer source residual, area integral: {area*fc:.3f} fC")
print(f"Meyer source residual, closed form: {closed*fc:.3f} fC")
print(f"Meyer drain residual: {drain_res*fc:.3f} fC")
print(f"Meyer gate residual: {abs(gate_res)*fc:.1e} fC (magnitude)")
print(f"source residual in electron charges: {abs(closed)*c0/q:.3e}")
print(f"fictitious direct current: {abs(closed)*c0/period*1e9:.1f} nA")
print(f"gate-pulse loop, source residual: {pulse_source*fc:.3f} fC")
print(f"end-point rule, 100 steps/leg, gate: {coarse[0]*fc:.3f} fC")
print(f"end-point rule, 200 steps/leg, gate: {fine[0]*fc:.3f} fC")
print(f"end-point rule, 100 steps/leg, source: {coarse[1]*fc:.3f} fC")
print(f"end-point rule, 200 steps/leg, source: {fine[1]*fc:.3f} fC")
print(f"reciprocal conserving model, C_SD (s0=4 V): {c_sd*fc:.2f} fF")
print(f"C_GS at (high,low): {c_gs*fc:.2f} fF")
print(f"physical C_SG at (high,low): {c_sg*fc:.2f} fF")
print(f"first leg, source, solved channel: {leg_channel*fc:.2f} fC")
print(f"first leg, source, partition formula: {leg_partition*fc:.2f} fC")
print(f"first leg, source, Meyer: {leg_meyer*fc:.2f} fC")
print(f"solved channel, net source charge: {abs(net_channel)*fc:.1e} fC (mag.)")
print(f"peak transport current: {peak_current*1e3:.3f} mA")
print(f"transport charge each way per cycle: {shuttle*1e12:.2f} pC")
print(f"saturation velocity: {v_sat*100:.1e} cm/s")
print(f"velocity saturation, net source charge: {net_sat*fc:.4f} fC")
print(f"same, cycle twice as fast: {net_sat_fast*fc:.4f} fC")
print(f"substrate doping: {doping*1e-6:.1e} cm-3")
print(f"body coefficient: {gamma:.3f} V^0.5")
print(f"Meyer source residual with body effect: {body_res*fc:.2f} fC")
print(f"Meyer source residual with diffusion, channel-end charges fixed: {diffusion_res*fc:.2f} fC")
print(f"capacitance loss if inversion depth were only 1 nm: {layer_loss*100:.1f} %")
print(f"largest oxide field: {field*1e-8:.2f} MV/cm")
print(f"log10 of tunnelling electrons per cycle: {log_tunnel:.0f}")
print(f"largest steady lateral field, constant mobility: {lateral*1e-2:.0f} V/cm")
print("done: every assertion held")
```

Running it gives:

```
width, length: 10, 5 um
oxide thickness: 20 nm
mobility: 500 cm2/Vs; temperature: 300 K
gate voltage, threshold: 4.0, 1.0 V
source/drain levels: 0.0, 2.0 V
overdrive low, high: 1.0, 3.0 V
leg time, period: 20, 80 ns
transit scale L^2/(mobility*1 V): 0.50 ns
oxide capacitance C0: 86.33 fF
gate charge at (low,low): 86.33 fC
gate charge at (high,low): 187.04 fC
gate charge at (high,high): 258.98 fC
Meyer charge into moving terminal, source falls: -100.72 fC
Meyer charge into moving terminal, drain falls: -71.94 fC
Meyer charge into moving terminal, source rises: 71.94 fC
Meyer charge into moving terminal, drain rises: 100.72 fC
Meyer source residual, line integral: -28.776 fC
Meyer source residual, area integral: -28.776 fC
Meyer source residual, closed form: -28.776 fC
Meyer drain residual: 28.776 fC
Meyer gate residual: 0.0e+00 fC (magnitude)
source residual in electron charges: 1.796e+05
fictitious direct current: 359.7 nA
gate-pulse loop, source residual: 28.776 fC
end-point rule, 100 steps/leg, gate: 0.576 fC
end-point rule, 200 steps/leg, gate: 0.288 fC
end-point rule, 100 steps/leg, source: -29.064 fC
end-point rule, 200 steps/leg, source: -28.920 fC
reciprocal conserving model, C_SD (s0=4 V): -19.78 fF
C_GS at (high,low): 53.96 fF
physical C_SG at (high,low): 40.29 fF
first leg, source, solved channel: -63.91 fC
first leg, source, partition formula: -64.03 fC
first leg, source, Meyer: -100.72 fC
solved channel, net source charge: 3.7e-12 fC (mag.)
peak transport current: 0.691 mA
transport charge each way per cycle: 13.81 pC
saturation velocity: 1.0e+07 cm/s
velocity saturation, net source charge: -0.6161 fC
same, cycle twice as fast: -0.6160 fC
substrate doping: 1.0e+16 cm-3
body coefficient: 0.334 V^0.5
Meyer source residual with body effect: -35.15 fC
Meyer source residual with diffusion, channel-end charges fixed: -28.41 fC
capacitance loss if inversion depth were only 1 nm: 1.7 %
largest oxide field: 1.64 MV/cm
log10 of tunnelling electrons per cycle: -52
largest steady lateral field, constant mobility: 8000 V/cm
done: every assertion held
```
